**Free internal coordinates of a Pca2₁ crystal with three general-position atoms**

The program tests that such a crystal has nine symmetry-allowed fractional coordinates, of which eight are physical at fixed cell lengths, because a common z shift only moves the origin. `W` and `w` are the linear part and translation of a symmetry operation, `cell` holds a, b, c in ångström, and `atoms` holds one fractional triple for each of A, B1 and B2 (Hf, O1 and O2 in HfO₂). It asserts that a grid search finds no special position and that the allowed origin shifts are half-cell steps along x and y but every tested value along z. It also asserts that the derivative of the interatomic distances has rank 8 with the common z shift as null vector, while a nonpolar Pbca control has rank 9. A central-force spring model is asserted to have 8, 9, 8 and 8 nonzero zone-centre modes in A1, A2, B1 and B2. The output also compares two listings of one crystal, whose nearest-image distances agree to rounding, and shows how the apparent displacement of one atom depends on the origin convention. The cell and coordinates are round model values, not HfO₂ data.

## Numerical verification

```python
# Result under test: a Pca2_1 crystal AB2 with three general-position atoms
# (A, B1, B2; for HfO2: Hf, O1, O2) has nine symmetry-allowed fractional
# coordinates, of which eight are physical: a common z shift moves the origin.
# Symbols: W, w = linear part and translation of an operation; cell = a, b, c
# in angstrom; atoms = one fractional triple (x, y, z) per orbit.
import itertools
import numpy as np

PCA21 = [((1, 1, 1), (0, 0, 0)), ((-1, -1, 1), (0, 0, .5)),
         ((1, -1, 1), (.5, 0, 0)), ((-1, 1, 1), (.5, 0, .5))]
half_pbca = [((1, 1, 1), (0, 0, 0)), ((-1, -1, 1), (.5, 0, .5)),
             ((-1, 1, -1), (0, .5, .5)), ((1, -1, -1), (.5, .5, 0))]
PBCA = half_pbca + [(tuple(-s for s in W), w) for W, w in half_pbca]
PCA21 = [(np.array(W, float), np.array(w, float)) for W, w in PCA21]
PBCA = [(np.array(W, float), np.array(w, float)) for W, w in PBCA]

cell = np.array([5.0, 5.2, 5.4])
atoms = np.array([[.05, .30, .10], [.30, .05, .35], [.20, .60, .30]])
names = ["A", "B1", "B2"]


def wrap(d):
    return d - np.round(d)


def orbit(ops, triples):
    return np.array([W * r + w for r in triples for W, w in ops])


def same_set(p, q):
    gap = np.abs(wrap(p[:, None] - q[None])).max(axis=2)
    return bool(np.all(gap.min(axis=1) < 1e-9)
                and np.all(gap.min(axis=0) < 1e-9))


# Both lists of operations must be closed modulo lattice translations.
for ops in (PCA21, PBCA):
    for (W1, w1), (W2, w2) in itertools.product(ops, ops):
        assert any(np.array_equal(W1 * W2, W)
                   and np.allclose(wrap(W1 * w2 + w1 - w), 0)
                   for W, w in ops)

# Search for special positions: smallest movement of any point on a grid.
ticks = np.arange(20) / 20
grid = np.array(list(itertools.product(ticks, ticks, ticks)))
least_move = []
for W, w in PCA21[1:]:
    move = np.linalg.norm(wrap(W * grid + w - grid) * cell, axis=1)
    least_move.append(move.min())
assert min(least_move) > 1.0
# Control: the same search does find the inversion centres of Pbca.
W, w = PBCA[4]
assert np.linalg.norm(wrap(W * grid + w - grid) * cell, axis=1).min() < 1e-9

# Origin shifts that keep the listed form of the operations.
probe = np.array([[.137, .219, .083]])
allowed = []
for axis in range(3):
    good = []
    for t in ticks:
        shift = np.zeros(3)
        shift[axis] = t
        if same_set(orbit(PCA21, probe) + shift, orbit(PCA21, probe + shift)):
            good.append(float(t))
    allowed.append(good)
assert allowed[0] == [0.0, 0.5] and allowed[1] == [0.0, 0.5]
assert len(allowed[2]) == len(ticks)

# Displacement representation from the actual permutation of the atoms.
pos = orbit(PCA21, atoms)
n_at = len(pos)
rep = []
for W, w in PCA21:
    D = np.zeros((3 * n_at, 3 * n_at))
    for i in range(n_at):
        gap = np.abs(wrap(W * pos[i] + w - pos)).max(axis=1)
        j = int(np.argmin(gap))
        assert gap[j] < 1e-9
        D[3*j:3*j+3, 3*i:3*i+3] = np.diag(W)
    rep.append(D)
characters = [int(round(np.trace(D))) for D in rep]

# The nine coordinates must span exactly the fully symmetric displacements.
P_sym = sum(rep) / 4
tangent = np.zeros((3 * n_at, 9))
for k in range(9):
    step = np.zeros(9)
    step[k] = 1e-3
    diff = orbit(PCA21, atoms + step.reshape(3, 3)) - pos
    tangent[:, k] = (diff * cell).ravel() / 1e-3
n_coord = np.linalg.matrix_rank(tangent, tol=1e-6)
assert np.allclose(P_sym @ tangent, tangent, atol=1e-8)
assert n_coord == np.linalg.matrix_rank(P_sym, tol=1e-8) == 9

# Derivative of all labelled squared distances with respect to coordinates.
near = np.array(list(itertools.product((-1, 0, 1), repeat=3)))


def squared_distances(ops, flat):
    p = orbit(ops, flat.reshape(3, 3))
    d = p[:, None, None] - p[None, :, None] + near
    return ((d * cell) ** 2).sum(axis=-1).ravel()


def distance_svd(ops):
    cols = []
    for k in range(9):
        e = np.zeros(9)
        e[k] = 1e-2
        cols.append((squared_distances(ops, atoms.ravel() + e)
                     - squared_distances(ops, atoms.ravel() - e)) / 2e-2)
    _, s, vt = np.linalg.svd(np.array(cols).T, full_matrices=False)
    return s / s[0], vt


s_polar, vt_polar = distance_svd(PCA21)
s_control, _ = distance_svd(PBCA)
rank_polar = int(np.sum(s_polar > 1e-7))
rank_control = int(np.sum(s_control > 1e-7))
null = vt_polar[-1] / vt_polar[-1][2]
assert rank_polar == 8 and rank_control == 9
assert np.allclose(null, [0, 0, 1] * 3, atol=1e-7)

# Central-force springs k(r) = k0 exp(-r/r0), zone-centre force constants.
k0, r0, r_cut = 20.0, 1.0, 6.0
home = pos % 1.0
F = np.zeros((3 * n_at, 3 * n_at))
for i, j in itertools.product(range(n_at), repeat=2):
    for n in itertools.product(range(-2, 3), repeat=3):
        v = (home[j] - home[i] + np.array(n)) * cell
        r = np.linalg.norm(v)
        if 1e-6 < r < r_cut:
            block = k0 * np.exp(-r / r0) * np.outer(v, v) / r**2
            F[3*i:3*i+3, 3*i:3*i+3] += block
            F[3*i:3*i+3, 3*j:3*j+3] -= block
assert all(np.allclose(D @ F @ D.T, F, atol=1e-9) for D in rep)

irreps = {"A1": (1, 1, 1, 1), "A2": (1, 1, -1, -1),
          "B1": (1, -1, 1, -1), "B2": (1, -1, -1, 1)}
modes = {}
for label, chi in irreps.items():
    P = sum(c * D for c, D in zip(chi, rep)) / 4
    val, vec = np.linalg.eigh(P)
    basis = vec[:, val > 0.5]
    stiff = np.linalg.eigvalsh(basis.T @ F @ basis)
    zero = int(np.sum(np.abs(stiff) < 1e-9))
    modes[label] = (len(stiff), zero, len(stiff) - zero, stiff)
assert [modes[k][0] for k in irreps] == [9, 9, 9, 9]
assert [modes[k][2] for k in irreps] == [8, 9, 8, 8]


# Nearest-image distances for different coordinate listings.
def nearest(triples):
    p = orbit(PCA21, triples)
    return np.linalg.norm(wrap(p[:, None] - p[None]) * cell, axis=2)


def largest_change(triples):
    return np.abs(nearest(triples) - nearest(atoms)).max()


def reduced(t):
    return np.array([*t[:, :2].ravel(), t[1, 2] - t[0, 2], t[2, 2] - t[0, 2]])


t_shift = 0.15
listing2 = atoms + [0, 0, t_shift]
only_b1 = atoms.copy()
only_b1[1, 2] += t_shift
change_z = largest_change(listing2)
change_b1 = largest_change(only_b1)
change_x = largest_change(atoms + [t_shift, 0, 0])
change_half = largest_change(atoms + [0.5, 0, 0])
assert change_z < 1e-9 and change_half < 1e-9
assert change_b1 > 0.01 and change_x > 0.01
assert np.allclose(reduced(listing2), reduced(atoms))

# One structural change described with two origin conventions.
b1_step = 0.03
z_old = atoms[:, 2]
z_new = z_old + np.array([0, b1_step, 0])
dz_a = (z_new - z_new[0]) - (z_old - z_old[0])
dz_mean = (z_new - z_new.mean()) - (z_old - z_old.mean())
assert abs(dz_a[0] - dz_mean[0]) > 1e-3
assert np.allclose(np.diff(dz_a), np.diff(dz_mean))


def show(v, digits=3):
    return " ".join(f"{x + 0.0:.{digits}f}" for x in np.round(v, digits))


print("cell lengths a b c (angstrom):", show(cell, 2))
for name, r in zip(names, atoms):
    print(f"listing 1, {name} x y z (fractional):", show(r, 2))
for name, r in zip(names, listing2):
    print(f"listing 2, {name} x y z (fractional):", show(r, 2))
pair = nearest(atoms)
print(f"shortest distance (angstrom): {pair[pair > 1e-6].min():.3f}")
print("atoms per cell:", n_at, " orbits:", n_at // len(PCA21))
print("least movement of any grid point (angstrom):")
for name, m in zip(["screw 2_1", "glide y->-y", "glide x->-x"], least_move):
    print(f"  {name}: {m:.2f}")
print("origin shifts tested per axis, step 0.05 (count):", len(ticks))
for name, good in zip("xy", allowed):
    print(f"allowed shifts along {name} (fractional):", show(good, 2))
print("allowed shifts along z (count):", len(allowed[2]))
print("characters E, 2_1, glide y->-y, glide x->-x:", characters)
print("symmetry-allowed coordinates (count):", n_coord)
print("rank of distance derivative, Pca2_1:", rank_polar)
print("rank of distance derivative, Pbca control:", rank_control)
print(f"Pca2_1 8th singular value / largest: {s_polar[7]:.4f}")
print(f"Pca2_1 9th singular value / largest: {s_polar[8]:.1e}")
print(f"Pbca 9th singular value / largest: {s_control[8]:.4f}")
print("null vector (xyz of A, B1, B2):", show(null, 2))
print(f"spring k0 (eV/angstrom^2): {k0:.1f}")
print(f"spring decay r0, cutoff (angstrom): {r0:.1f} {r_cut:.1f}")
for label in irreps:
    total, zero, optical, _ = modes[label]
    print(f"{label} modes total, zero, nonzero: {total} {zero} {optical}")
print("nonzero modes in all:", sum(m[2] for m in modes.values()))
a1 = modes["A1"][3]
print(f"lowest nonzero A1 stiffness (eV/angstrom^2): {a1[1]:.4f}")
print("largest change of a nearest-image distance (angstrom):")
print(f"  all z shifted by {t_shift:.2f}: {change_z:.1e}")
print(f"  only z of B1 shifted by {t_shift:.2f}: {change_b1:.3f}")
print(f"  all x shifted by {t_shift:.2f}: {change_x:.3f}")
print(f"  all x shifted by 0.50: {change_half:.1e}")
print("eight coordinates: x,y of A,B1,B2; zB1-zA; zB2-zA (fractional)")
print("  from listing 1:", show(reduced(atoms), 2))
print("  from listing 2:", show(reduced(listing2), 2))
print(f"B1 raised by {b1_step:.2f}: dz of A B1 B2 (fractional)")
print("  origin at zA = 0:", show(dz_a))
print("  origin at mean z = 0:", show(dz_mean))
print("structural parameters with a, b, c (count):", rank_polar + len(cell))
print("no test failed")
```

It prints:

```
cell lengths a b c (angstrom): 5.00 5.20 5.40
listing 1, A x y z (fractional): 0.05 0.30 0.10
listing 1, B1 x y z (fractional): 0.30 0.05 0.35
listing 1, B2 x y z (fractional): 0.20 0.60 0.30
listing 2, A x y z (fractional): 0.05 0.30 0.25
listing 2, B1 x y z (fractional): 0.30 0.05 0.50
listing 2, B2 x y z (fractional): 0.20 0.60 0.45
shortest distance (angstrom): 2.019
atoms per cell: 12  orbits: 3
least movement of any grid point (angstrom):
  screw 2_1: 2.70
  glide y->-y: 2.50
  glide x->-x: 2.70
origin shifts tested per axis, step 0.05 (count): 20
allowed shifts along x (fractional): 0.00 0.50
allowed shifts along y (fractional): 0.00 0.50
allowed shifts along z (count): 20
characters E, 2_1, glide y->-y, glide x->-x: [36, 0, 0, 0]
symmetry-allowed coordinates (count): 9
rank of distance derivative, Pca2_1: 8
rank of distance derivative, Pbca control: 9
Pca2_1 8th singular value / largest: 0.6916
Pca2_1 9th singular value / largest: 6.0e-16
Pbca 9th singular value / largest: 0.6359
null vector (xyz of A, B1, B2): 0.00 0.00 1.00 0.00 0.00 1.00 0.00 0.00 1.00
spring k0 (eV/angstrom^2): 20.0
spring decay r0, cutoff (angstrom): 1.0 6.0
A1 modes total, zero, nonzero: 9 1 8
A2 modes total, zero, nonzero: 9 0 9
B1 modes total, zero, nonzero: 9 1 8
B2 modes total, zero, nonzero: 9 1 8
nonzero modes in all: 33
lowest nonzero A1 stiffness (eV/angstrom^2): 6.5145
largest change of a nearest-image distance (angstrom):
  all z shifted by 0.15: 8.9e-16
  only z of B1 shifted by 0.15: 0.561
  all x shifted by 0.15: 0.736
  all x shifted by 0.50: 4.4e-16
eight coordinates: x,y of A,B1,B2; zB1-zA; zB2-zA (fractional)
  from listing 1: 0.05 0.30 0.30 0.05 0.20 0.60 0.25 0.20
  from listing 2: 0.05 0.30 0.30 0.05 0.20 0.60 0.25 0.20
B1 raised by 0.03: dz of A B1 B2 (fractional)
  origin at zA = 0: 0.000 0.030 0.000
  origin at mean z = 0: -0.010 0.020 -0.010
structural parameters with a, b, c (count): 11
no test failed
```
